# First-order change of the X-ray specular reflection amplitude

A gradient-based program that fits X-ray reflectivity needs the derivative of the reflected amplitude with respect to the density at each depth. Before coding it one must decide what to keep from the unperturbed calculation: the complex field, or its intensity, which is real and easier to store. In the main example below, taken well above the critical angles, the choice decides whether the predicted signal varies clearly with the depth of a density change. The entries below begin with one thin sheet and end with an oxide film on a semiconductor.

## Entry 1. One sheet in vacuum

Let $z$ point downwards, towards the sample, and let time enter as $e^{-i\omega t}$, so that $e^{ikz}$ with $k>0$ travels downwards. The scalar field obeys

$$\psi''+[k^2-V(z)]\psi=0 .$$

Take $V=g\,\delta(z-z_0)$, a sheet of strength $g$ at depth $z_0$. Above it $\psi=e^{ikz}+re^{-ikz}$, and below it $\psi=te^{ikz}$. The field is continuous, and integrating the equation across the sheet gives a slope jump $g\psi(z_0)$. With $s=re^{-2ikz_0}$, division of both conditions by $e^{ikz_0}$ gives

$$1+s=t,\qquad ik\,t-ik(1-s)=g\,t .$$

Inserting the first into the second gives $2iks=g(1+s)$, hence

$$r=\frac{g}{2ik-g}\,e^{2ikz_0}\simeq\frac{g}{2ik}\,e^{2ikz_0}.$$

The field without the sheet is $\psi_0=e^{ikz}$, so the weak-sheet result is $g\,\psi_0(z_0)^2/(2ik)$. The phase $2kz_0$ belongs to the path down to the sheet and back. The squared modulus equals 1 at every depth and would lose this phase. The first neglected term, relative to the one kept, has size $|g|/(2k)$; Entry 5 uses this estimate.

## Entry 2. What $V$ is for X-rays

The sample is laterally uniform and isotropic. For s polarization the electric field is $E(z)e^{ik_xx}$ along $y$. Its divergence vanishes because it does not depend on $y$, so Maxwell's equations reduce to

$$E''+(k_0^2\varepsilon-k_x^2)E=0,\qquad k_0=\omega/c=2\pi/\lambda .$$

Far above its binding frequencies an electron responds as if free. From $m\ddot y=-eE$ with $\ddot y=-\omega^2y$, its displacement is $y=eE/(m\omega^2)$. For $\rho$ electrons per volume the polarization is $-e\rho y$, so

$$\varepsilon=1-\frac{e^2\rho}{\varepsilon_0m\omega^2}=1-\frac{4\pi r_e\rho}{k_0^2},\qquad r_e=\frac{e^2}{4\pi\varepsilon_0mc^2}.$$

With grazing angle $\theta$ in vacuum, $k_x=k_0\cos\theta$. Therefore

$$k=k_0\sin\theta,\qquad V=4\pi r_e\rho .$$

Binding and absorption are put into an effective density $\rho=\rho'-i\rho''$. With this time convention $\rho''\ge0$ makes $\operatorname{Im}\varepsilon\ge0$, which is absorption.

The surface is at $z=0$. There the vacuum field is $\psi=e^{ikz}+re^{-ikz}$. In a uniform substrate the field is proportional to $e^{ik_sz}$, with $k_s=\sqrt{k^2-V_s}$ and the root chosen so that the wave decays or travels downwards.

## Entry 3. Any stack, any size of change

Let $\psi_1,\psi_2$ belong to two profiles $V_1,V_2$ at the same $k$, each with unit incident amplitude. Define $W=\psi_1\psi_2'-\psi_2\psi_1'$. The products of first derivatives cancel in $W'$, and the wave equation replaces the second derivatives:

$$W'=\psi_1(V_2-k^2)\psi_2-\psi_2(V_1-k^2)\psi_1=(V_2-V_1)\psi_1\psi_2 .$$

At $z=0$ we have $\psi_j=1+r_j$ and $\psi_j'=ik(1-r_j)$, so

$$W(0)=ik[(1+r_1)(1-r_2)-(1+r_2)(1-r_1)]=2ik(r_1-r_2).$$

If the change ends at finite depth, both fields below it obey the same equation, and in the substrate both are proportional to $e^{ik_sz}$. They are therefore multiples of one solution everywhere below the change, and $W=0$ there. If the change reaches into an absorbing substrate, both fields decay and $W\to0$. Integrating $W'$ from the surface down gives $0-2ik(r_1-r_2)$, that is,

$$r_2-r_1=\frac{1}{2ik}\int_0^\infty(V_2-V_1)\,\psi_1\psi_2\,dz .$$

Nothing has been expanded, and no complex conjugate has entered, even for complex $V$.

To reach first order, $\psi_2$ must approach $\psi_1$ smoothly. For a change of finite depth, start below it with a fixed value and slope and integrate upwards. The unnormalized solution is analytic in the size of the change. Dividing by its incident amplitude $A$ preserves this, provided $A\ne0$.

The energy flux shows that $A$ cannot vanish. With $J=\operatorname{Im}(\psi^*\psi')$, the wave equation gives $J'=\operatorname{Im}V\,|\psi|^2\le0$. In the substrate $J\ge0$, so $J\ge0$ at the surface too. If only an upward wave $Be^{-ikz}$ were present there, $J$ would be $-k|B|^2$, which forces $B=0$ and a field that vanishes everywhere. This contradicts the nonzero starting value.

Hence $\psi_2=\psi_1+O(\delta\rho)$. With $V_2-V_1=4\pi r_e\,\delta\rho$ and $1/i=-i$,

$$\boxed{\;\delta r=-\frac{2\pi i\,r_e}{k}\int\delta\rho(z)\,\psi(z)^2\,dz\;}$$

up to terms of second order, where $\psi$ is the unperturbed field.

**Where the two factors come from.** Consider a unit source at depth $z'$ in the unperturbed stack, $\chi''+(k^2-V)\chi=\delta(z-z')$, which sends $be^{-ikz}$ up into vacuum and an outgoing wave into the substrate. Then $(\psi\chi'-\chi\psi')'=\psi\,\delta(z-z')$. The bracket vanishes at the bottom. At the surface it is

$$b[-ik(1+r)-ik(1-r)]=-2ikb .$$

Integration gives $b=\psi(z')/(2ik)$. The density change acts as a source of strength $\delta V\,\psi(z')$. One factor $\psi$ is thus the illumination, and the other is the efficiency with which radiation from $z'$ reaches the detector in the specular direction. Both include every internal reflection.

## Entry 4. Limit: a bare substrate

Here the answer follows by direct differentiation. Continuity at one surface gives $1+r=t$ and $k(1-r)=k_st$, so

$$r=\frac{k-k_s}{k+k_s},\qquad t=\frac{2k}{k+k_s}.$$

From $k_s^2=k^2-V_s$ we have $dk_s/dV_s=-1/(2k_s)$, and therefore

$$\frac{dr}{dV_s}=\frac{-2k}{(k+k_s)^2}\left(-\frac{1}{2k_s}\right)=\frac{k}{k_s(k+k_s)^2}.$$

For an absorbing substrate the field integral gives

$$\frac{1}{2ik}\int_0^\infty t^2e^{2ik_sz}dz=\frac{1}{2ik}\,\frac{4k^2}{(k+k_s)^2}\,\frac{i}{2k_s}=\frac{k}{k_s(k+k_s)^2},$$

which agrees, sign and factors included. The result also shows a failure. Without absorption $k_s\to0$ at the critical angle and the derivative diverges, because $r$ depends on the square root of the distance from that angle. A uniform substrate change then has no linear regime there.

## Entry 5. A film with a weakened slice

The model is a 20 nm film of effective density 900 nm$^{-3}$ on a substrate of 1400 nm$^{-3}$, with $\rho''/\rho'$ equal to 0.01 and 0.03. The photon energy is 8 keV. A slice 2 nm thick, with its top 4 nm below the surface, loses 2% of its real density: $\delta\rho=-18$ nm$^{-3}$. At $\theta=0.7^\circ$,

$$k=\frac{2\pi}{0.15498\ \text{nm}}\sin0.7^\circ=0.4953\ \text{nm}^{-1}.$$

For an independent value of $r$ no field integral is needed. Let $X_j$ be the ratio of upward to downward wave at the bottom of layer $j$. At the top of the next layer, of thickness $d_{j+1}$, that ratio is $Y=X_{j+1}e^{2ik_{j+1}d_{j+1}}$. Continuity of $\psi'/\psi$ requires

$$k_j\frac{1-X_j}{1+X_j}=k_{j+1}\frac{1-Y}{1+Y}.$$

With $f=(k_j-k_{j+1})/(k_j+k_{j+1})$, so that $k_{j+1}/k_j=(1-f)/(1+f)$, the solution is

$$X_j=\frac{f+Y}{1+fY}.$$

Starting from $Y=0$ in the substrate, this Parratt recursion climbs to $r$. It gives $r=0.05410-0.00945i$ before the change, and an amplitude change of $(1.2035-0.0541i)\times10^{-3}$.

For the formula, the field is carried up through each layer by sines and cosines and integrated over the slice:

$$\int\psi^2dz=-0.0868-1.8712i\ \text{nm},\qquad \int|\psi|^2dz=2.159\ \text{nm}.$$

The prefactor is

$$-i\,\frac{2\pi(2.8179\times10^{-6}\ \text{nm})(-18\ \text{nm}^{-3})}{0.4953\ \text{nm}^{-1}}=+6.434\times10^{-4}\,i\ \text{nm}^{-1}.$$

Multiplication gives $\delta r=(1.2040-0.0559i)\times10^{-3}$. Its error is 0.15% of the magnitude of the recursion's change. The squared modulus gives $1.389\times10^{-3}\,i$, nearly a quarter turn away in phase, with an error of 156% on the same scale.

**Finite differences.** A one-sided quotient $[r(\rho+h)-r(\rho)]/h$ for the slice density should approach the formula linearly in $h$. For $h=-18$, $-1.8$ and $-0.18$ nm$^{-3}$ the relative gaps are $1.486\times10^{-3}$, $1.487\times10^{-4}$ and $1.487\times10^{-5}$. Entry 1 predicts their scale: the slice is a sheet with $|g|=4\pi r_e\times18\times2=1.27\times10^{-3}$ nm$^{-1}$, so $|g|/(2k)=1.3\times10^{-3}$ for the largest step. That estimate treats the sheet as thin and in vacuum.

Central differences with a step of 0.1 nm$^{-3}$ were taken at 39 angles from 0.1° to 2°. Two changes were tried at each: the slice alone, and a complex pattern proportional to $0.3-0.1i$, $1$, $-0.6+0.05i$ in the layers above, in and below the slice. The largest relative gap was $9.4\times10^{-8}$. For the squared modulus the median gap was 2.8. It can exceed 2 because $\int|\psi|^2$ misses the cancellation within the integral as well as the phase.

A graded profile tests the formula without layers. Both film boundaries were given tanh shapes with a length of 0.5 nm, and the change was proportional to $e^{-(z-8)^2/8}(\cos z-0.1i)$, with $z$ in nm. Direct integration of the differential equation and a central difference agreed with the formula to a relative $4\times10^{-9}$.

**A large change.** Raising the slice density by 360 nm$^{-3}$, 40% of the film's real density, leaves the identity of Entry 3 satisfied to rounding error. The first-order formula is then off by 3.0% of the true change. This is about 20 times the 0.15% found for a change 20 times smaller, so the relative error is still growing linearly.

**The Born limit.** Replacing $\psi$ by the incident wave $e^{ikz}$ gives $\delta r\simeq-(2\pi i r_e/k)\int\delta\rho\,e^{2ikz}dz$. This is justified when refraction and internal reflection are weak and the change is not too deep: the phase error from refraction and the loss by absorption both grow with depth, and both must stay small. At 0.7°, almost three times the film's critical angle of 0.252°, the error is still 29%. Most of it is phase. In the film the real part of the density gives

$$k_f=\sqrt{k^2-4\pi r_e\times900\ \text{nm}^{-3}}=0.462\ \text{nm}^{-1},$$

so down to the slice centre at 5 nm and back the Born phase should be too large by roughly $2(k-k_f)\times5\ \text{nm}=0.33$ rad. The computed amplitudes differ in phase by 0.29 rad; the estimate leaves out the wave reflected at the substrate and absorption.

## Entry 6. From amplitude to measured reflectivity

A detector records $R=|r|^2$. For a change $\Delta r$ of the amplitude,

$$\Delta R=|r+\Delta r|^2-|r|^2=2\operatorname{Re}(r^*\Delta r)+|\Delta r|^2 .$$

With the recursion's values the two terms are $1.312\times10^{-4}$ and $0.015\times10^{-4}$. Divided by $R=3.016\times10^{-3}$, they give $\Delta R/R=+4.40\%$. Keeping the linear term alone, with $\Delta r=\delta r$ from the formula, gives $+4.35\%$.

The linear term fails as a relative estimate where $|r|$ falls to the size of $|\Delta r|$, as it can in a deep interference minimum. The amplitude formula may still be good there. A fit near such a minimum should update $r$ and then square it.

Now move the slice, holding angle, thickness and density change fixed. The columns give $\Delta R/R$ in percent.

| Slice top (nm) | Recursion | With $\psi^2$ | With $\lvert\psi\rvert^2$ |
|---|---|---|---|
| 0 | −3.74 | −3.79 | −0.87 |
| 4 | +4.40 | +4.35 | −0.87 |
| 8 | −3.36 | −3.41 | −0.83 |
| 12 | +1.70 | +1.65 | −0.89 |
| 16 | +0.84 | +0.79 | −0.82 |

The true signal changes sign with depth. The squared modulus gives almost the same number everywhere, so at this angle it says almost nothing about depth. The true signal does vary, but it takes the same value at several depths, so a fit needs more than one angle to place the slice.

A single downward wave in the film explains the pattern. Put $\psi\simeq te^{ik_fz}$ with $t=2k/(k+k_f)=1.035$, and let $z_c$ be the slice centre. Averaging $e^{2ik_fz}$ over a thickness $d=2$ nm gives the factor $\sin(k_fd)/(k_fd)=0.864$, so

$$\int\psi^2dz\simeq t^2d\,(0.864)\,e^{2ik_fz_c}=1.85\,e^{2ik_fz_c}\ \text{nm}.$$

The prefactor is $+6.434\times10^{-4}i$ nm$^{-1}$. With $r=|r|e^{-i\alpha}$, $|r|=0.0549$ and $\alpha=0.173$,

$$\frac{\delta R}{R}\simeq-\frac{2(6.434\times10^{-4})(1.85)}{0.0549}\sin(2k_fz_c+\alpha)=-4.3\%\,\sin(2k_fz_c+\alpha).$$

For the five depths this gives −3.9, +4.3, −3.5, +1.6 and +0.7%. The period in depth is $\pi/k_f=6.8$ nm. The differences from the $\psi^2$ column of the table come from what this estimate drops: the wave reflected at the substrate, and absorption.

## Entry 7. Where the squared modulus belongs

The flux $J$ of Entry 3 pairs the field with its conjugate. At the surface

$$\psi^*\psi'=ik(1+r^*)(1-r)=ik(1-|r|^2+r^*-r).$$

The difference $r^*-r$ is imaginary, so its product with $ik$ is real and drops out of $J$. Thus $J(0)=k(1-R)$. In an absorbing substrate $J\to0$ at depth, and integrating $J'=\operatorname{Im}V\,|\psi|^2$ gives

$$1-R=\frac1k\int_0^\infty(-\operatorname{Im}V)\,|\psi|^2dz .$$

The squared modulus measures absorbed power. For the unperturbed stack at 0.7° both sides equal 0.99698.

In the following limit it also gives the amplitude change. Let $V$ be real and let the wave in the substrate be evanescent, $k_s=i\kappa$. Starting in the substrate with value 1 and slope $-\kappa$, both real, the wave equation gives a real solution $u$. In vacuum a real solution has the form $u=Ae^{ikz}+A^*e^{-ikz}$. Normalizing, $\psi=u/A$ and $r=A^*/A$, so $|r|=1$ and

$$\psi^2=\frac{u^2}{A^2}=\frac{A^*}{A}\,\frac{u^2}{|A|^2}=r|\psi|^2 .$$

The general formula becomes $\delta r=-(2\pi i r_e/k)\,r\int\delta\rho\,|\psi|^2dz$. For real $\delta\rho$ compare this with $\delta r=ir\,\delta\varphi$, where $\varphi$ is the phase of $r$:

$$\delta\varphi=-\frac{2\pi r_e}{k}\int\delta\rho\,|\psi|^2dz,\qquad \delta R=0\ \text{to first order}.$$

For added absorption, $\delta\rho=-i\,\delta\rho''$, and $\delta R=2\operatorname{Re}(r^*\delta r)$ gives

$$\delta R=-\frac{4\pi r_e}{k}\int\delta\rho''\,|\psi|^2dz .$$

Both were tested on the stack with absorption removed, at 0.28°. This lies between the critical angles of film (0.252°) and substrate (0.315°), so the wave propagates in the film and is still totally reflected. For the slice starting at 4 nm, the phase slope is $-1.0975\times10^{-3}$ rad nm$^3$ and the reflectivity slope is $-2.1951\times10^{-3}$ nm$^3$. Central differences of the recursion give the same digits.

Even here the factor $r$ must be kept. Integrating $|\psi|^2$ without it gives the right magnitude of $\delta r$, because $|r|=1$, but in general the wrong phase.

## Entry 8. The model beside a real film

The densities and absorption ratios are rough typical values for a light oxide, such as amorphous alumina of about 3 g/cm$^3$ (crystalline alumina is denser, near 1200 nm$^{-3}$), on GaAs, and 8 keV is close to the copper line of laboratory sources. Of the departures from the model sized here, rough boundaries matter most at 0.7°. Gaussian roughness of 0.3 nm rms at the surface and at the substrate lowers the model's $R$ by 7.6%, more than the 4.4% signal. The signal itself, compared at fixed roughness, moves only from 4.40% to 4.58%. Two runs on the same sample are therefore much less exposed to roughness than one run compared with an ideal curve.

The other effects sized are smaller at this angle. A contamination layer of 0.5 nm and 400 nm$^{-3}$ changes $R$ by −0.07% and the signal to 4.29%. This small shift of $R$ is an accident of the angle: treated as a sheet in vacuum, the layer changes $r$ by about $4\pi r_e(400\ \text{nm}^{-3})(0.5\ \text{nm})/(2k)=0.007$, which is 13% of $|r|$, and at other angles $R$ can shift by tens of percent. An angular spread of 0.005° rms changes $R$ by −0.55% and the signal to 4.41%. With p polarization $R$ shifts by −0.05% and the signal keeps its printed digits. Thickness drift between runs, background and lateral variation are not included. The first needs particular care: a drift of a tenth of a nanometre can change $R$ by a sizeable part of the signal.

Counting sets a lower limit on the exposure. Two runs with about $N$ reflected photons each differ by $sN$, where $s=\Delta R/R$, and the Poisson noise of the difference is $\sqrt{2N}$. Requiring three standard deviations,

$$sN=3\sqrt{2N}\quad\Rightarrow\quad N=\frac{18}{s^2}=\frac{18}{(0.04399)^2}\approx9300 .$$

Since $R\approx0.003$, this means about three million incident photons per run. The estimate holds for this one angle and slice depth, with counting noise alone. At a depth where $\sin(2k_fz_c+\alpha)$ is near zero the signal nearly vanishes, and another angle must be measured. The full values are in the numerical output below.

## Calculated quantities

```
photon energy: 8 keV
wavelength: 0.15498 nm
classical electron radius: 2.8179e-06 nm
film, slice thickness, slice top: 20, 2, 4 nm
film, substrate density: 900, 1400 1/nm^3
film, substrate rho''/rho': 0.01, 0.03
critical angle, film: 0.2523 deg
critical angle, substrate: 0.31467 deg
density change in slice: -18 1/nm^3
grazing angle: 0.7 deg
vertical wavenumber k: 0.4953 1/nm
unperturbed r: 5.41028e-02 -9.45393e-03 i
integral of psi^2 over slice: -8.68032e-02 -1.87116e+00 i nm
integral of |psi|^2 over slice: 2.1592 nm
dr exact (recursion): 1.20346e-03 -5.41469e-05 i
dr first order, psi^2: 1.20400e-03 -5.58537e-05 i
dr with |psi|^2: 0.00000e+00 +1.38932e-03 i
dr Born: 1.05522e-03 +2.58911e-04 i
relative error of dr, psi^2: 0.14869 %
relative error of dr, |psi|^2: 156 %
relative error of dr, Born: 28.753 %
one-sided step -18 1/nm^3: relative gap 1.486e-03
one-sided step -1.8 1/nm^3: relative gap 1.487e-04
one-sided step -0.18 1/nm^3: relative gap 1.487e-05
largest central-difference gap, 0.1-2 deg: 9.4068e-08
median |psi|^2 gap, same scan: 2.8273
graded-profile gap: 3.8369e-09
exact identity gap, +40% density: 1.4788e-16
first-order gap, +40% density: 2.9702 %
substrate-change gap: 9.7431e-11
absorbed fraction from |psi|^2: 0.99698
1 - R from recursion: 0.99698
lossless total-reflection angle: 0.28 deg
phase slope, formula / difference: -1.097536e-03 / -1.097536e-03 rad nm^3
R slope in rho'', formula / difference: -2.195071e-03 / -2.195071e-03 nm^3
slice top (nm): dR/R exact, psi^2, |psi|^2 (%)
   0.0: -3.743, -3.789, -0.869
   4.0: +4.399, +4.354, -0.871
   8.0: -3.358, -3.406, -0.833
  12.0: +1.698, +1.654, -0.887
  16.0: +0.839, +0.792, -0.824
ideal model: R = 3.01649e-03, dR/R = +4.399 %
p polarization: R shift -0.053 %, dR/R +4.399 %
roughness 0.3 nm: R shift -7.614 %, dR/R +4.577 %
angular spread 0.005 deg rms: R shift -0.548 %, dR/R +4.411 %
0.5 nm layer, 400 1/nm^3: R shift -0.072 %, dR/R +4.293 %
reflected counts per run for 3 sigma: 9301.7
```
